# Sulfur supply from an alloy sheet to its two faces: a program that tests the result

```python
"""
Result under test: a sheet of thickness h, density rho and sulfur weight
fraction w can supply, to each broad face when both share equally, at most
    N_face = w * rho * h * N_A / (2 * M_S)   sulfur atoms per area,
about 7.5e15 per cm2 for w = 1e-6, rho = 8 g/cm3, h = 1 mm.
N_A: Avogadro constant; M_S: molar mass of sulfur; c: sulfur atoms per cm3;
D: sulfur diffusivity. Lengths are in cm and times in s unless named otherwise.
The finite-volume model below solves diffusion to absorbing faces.
"""
import numpy as np
from scipy.constants import N_A
from scipy.optimize import brentq

# Inputs
w = 1e-6
rho = 8.0
h = 0.1
M_S, M_Ni, M_Fe, M_Y = 32.06, 58.693, 55.845, 88.906   # g/mol
D = 1e-8              # rough, sulfur in nickel-base alloy near 1100 C
N_sat = 8e14          # rough, one saturated interface layer, atoms/cm2
alpha = 1.6e-5        # rough linear expansion coefficient, 1/K
delta_T = 1080.0      # heating from room temperature, K
coupon_a, coupon_b = 2.0, 1.0

# Inventory formula
alloy_mass = rho * h
sulfur_mass = w * alloy_mass
N_sheet = sulfur_mass * N_A / M_S
N_face = N_sheet / 2
c = w * rho * N_A / M_S
assert abs(N_face / 7.5e15 - 1) < 0.005


# Independent count through the atom fraction, for two different hosts
def supply_from_atom_fraction(M_host):
    def weight_error(x):
        return x * M_S / (x * M_S + (1 - x) * M_host) - w
    x = brentq(weight_error, 0.0, 1e-3, xtol=1e-19, rtol=1e-13)
    mean_mass = x * M_S + (1 - x) * M_host
    return x, x * rho * h * N_A / mean_mass / 2


x_Ni, count_Ni = supply_from_atom_fraction(M_Ni)
x_Fe, count_Fe = supply_from_atom_fraction(M_Fe)
assert abs(count_Ni / N_face - 1) < 1e-8
assert abs(count_Fe / N_face - 1) < 1e-8
atomic_ppm_supply = 1e-6 * rho * h * N_A / M_Ni / 2
assert abs(atomic_ppm_supply / N_face - 1) > 0.2

# Finite-volume diffusion model
n = 400
dx = h / n
centres = (np.arange(n) + 0.5) * dx


def diffusion_matrix(right_open=True):
    A = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    A[0, 0] = 3.0
    A[-1, -1] = 3.0 if right_open else 1.0
    return A * D / dx**2


def final_left_supply(profile, right_open=True):
    time_integral = np.linalg.solve(diffusion_matrix(right_open), profile)
    return 2 * D / dx * time_integral[0]


uniform = np.full(n, c)
left_final = final_left_supply(uniform)
blocked_final = final_left_supply(uniform, right_open=False)
near_half = np.where(centres < h / 2, 2 * c, 0.0)
near_share = final_left_supply(near_half) / (near_half.sum() * dx)
assert abs(left_final / N_face - 1) < 1e-6
assert abs(blocked_final / N_sheet - 1) < 1e-6
assert abs(near_share - 0.75) < 1e-6

rates, modes = np.linalg.eigh(diffusion_matrix())
amplitudes = modes.T @ uniform


def left_supply(t):
    integral = modes[0] @ (amplitudes * (-np.expm1(-rates * t)) / rates)
    return 2 * D / dx * integral


# Released fraction from the series, and filling time from the early law
odd = np.arange(1, 400, 2)


def released_fraction(t):
    decay = np.exp(-odd**2 * np.pi**2 * D * t / h**2)
    return 1 - np.sum(8 / (odd**2 * np.pi**2) * decay)


hour = 3600.0
for hours in (5, 20, 60, 100):
    numerical = left_supply(hours * hour) / N_face
    # tolerance covers the spatial grid error
    assert abs(numerical - released_fraction(hours * hour)) < 1e-3

t_fill = np.pi / D * (N_sat / (2 * c))**2
# tolerance covers the grid error near the initially sharp boundary
assert abs(left_supply(t_fill) / N_sat - 1) < 5e-3
t_90 = brentq(lambda t: released_fraction(t) - 0.9, hour, 1000 * hour)
assert abs(left_supply(t_90) / N_face - 0.9) < 1e-3
fraction_100h = released_fraction(100 * hour)

# Sizes of neglected effects
layers = N_face / N_sat
unable_to_enter = 1 - N_sat / N_face
volume = coupon_a * coupon_b * h
area = 2 * (coupon_a * coupon_b + coupon_a * h + coupon_b * h)
coupon_average = c * volume / area
stretch = 1 + alpha * delta_T
hot_supply = N_face / stretch**2
hot_direct = w * (rho / stretch**3) * (h * stretch) * N_A / M_S / 2
assert abs(hot_supply / hot_direct - 1) < 1e-12
sulfur_per_gram = w * N_A / M_S
yttrium_ppm = sulfur_per_gram * M_Y / N_A * 1e6
D_slow = D / 3
t_90_slow = t_90 * D / D_slow

print(f"Sulfur content: {w*1e6:.1f} ppm by weight")
print(f"Sheet thickness: {h*10:.1f} mm")
print(f"Alloy density: {rho:.1f} g/cm3")
print(f"Molar mass of sulfur: {M_S:.2f} g/mol")
print(f"Avogadro constant: {N_A:.4e} 1/mol")
print(f"Alloy mass per sheet area: {alloy_mass:.2f} g/cm2")
print(f"Sulfur mass per sheet area: {sulfur_mass:.2e} g/cm2")
print(f"Sulfur amount per sheet area: {sulfur_mass/M_S:.3e} mol/cm2")
print(f"Sulfur atoms per sheet area: {N_sheet:.3e} atoms/cm2")
print(f"SUPPLY PER FACE: {N_face:.3e} atoms/cm2")
print(f"Supply per face, converted: {N_face*1e-14:.1f} atoms/nm2")
print(f"Rule per ppm, mm and g/cm3: {N_face/(w*1e6*h*10*rho):.3e} atoms/cm2")
print(f"Sulfur concentration c: {c:.3e} atoms/cm3")
print(f"Sulfur atom fraction, nickel host: {x_Ni*1e6:.3f} atomic ppm")
print(f"Sulfur atom fraction, iron host: {x_Fe*1e6:.3f} atomic ppm")
print(f"Supply by atom fraction, nickel host: {count_Ni:.3e} atoms/cm2")
print(f"Supply by atom fraction, iron host: {count_Fe:.3e} atoms/cm2")
print(f"If 1 ppm were atomic, nickel host: {atomic_ppm_supply:.3e} atoms/cm2")
print(f"Diffusion model, final supply per face: {left_final:.3e} atoms/cm2")
print(f"One face blocked, other face gets: {blocked_final:.3e} atoms/cm2")
print(f"Sulfur all in one half, nearer face gets: {near_share*100:.1f} %")
print(f"Diffusivity (rough): {D:.1e} cm2/s")
print(f"Saturated interface layer (rough): {N_sat:.1e} atoms/cm2")
print(f"Saturated layers the supply could fill: {layers:.1f}")
print(f"Time to fill one layer, absorbing faces: {t_fill/60:.0f} min")
print(f"Released after 100 h, absorbing faces: {fraction_100h*100:.1f} %")
print(f"Time for 90 % release: {t_90/hour:.0f} h")
print(f"Time for 90 % release, D three times smaller: {t_90_slow/hour:.0f} h")
print(f"Inventory beyond one saturated layer: {unable_to_enter*100:.0f} %")
print(f"Coupon length and width: {coupon_a*10:.0f} mm, {coupon_b*10:.0f} mm")
print(f"Coupon average over all faces: {coupon_average:.2e} atoms/cm2")
print(f"Edge reduction of average: {(1-coupon_average/N_face)*100:.1f} %")
print(f"Expansion coefficient (rough): {alpha:.1e} 1/K")
print(f"Temperature rise: {delta_T:.0f} K")
print(f"Supply per hot face area: {hot_supply:.2e} atoms/cm2")
print(f"Expansion reduction: {(1-hot_supply/N_face)*100:.1f} %")
print(f"Molar mass of yttrium: {M_Y:.3f} g/mol")
print(f"Yttrium to match all sulfur 1:1: {yttrium_ppm:.2f} ppm by weight")
print("every check passed")
```

Output:

```
Sulfur content: 1.0 ppm by weight
Sheet thickness: 1.0 mm
Alloy density: 8.0 g/cm3
Molar mass of sulfur: 32.06 g/mol
Avogadro constant: 6.0221e+23 1/mol
Alloy mass per sheet area: 0.80 g/cm2
Sulfur mass per sheet area: 8.00e-07 g/cm2
Sulfur amount per sheet area: 2.495e-08 mol/cm2
Sulfur atoms per sheet area: 1.503e+16 atoms/cm2
SUPPLY PER FACE: 7.514e+15 atoms/cm2
Supply per face, converted: 75.1 atoms/nm2
Rule per ppm, mm and g/cm3: 9.392e+14 atoms/cm2
Sulfur concentration c: 1.503e+17 atoms/cm3
Sulfur atom fraction, nickel host: 1.831 atomic ppm
Sulfur atom fraction, iron host: 1.742 atomic ppm
Supply by atom fraction, nickel host: 7.514e+15 atoms/cm2
Supply by atom fraction, iron host: 7.514e+15 atoms/cm2
If 1 ppm were atomic, nickel host: 4.104e+15 atoms/cm2
Diffusion model, final supply per face: 7.514e+15 atoms/cm2
One face blocked, other face gets: 1.503e+16 atoms/cm2
Sulfur all in one half, nearer face gets: 75.0 %
Diffusivity (rough): 1.0e-08 cm2/s
Saturated interface layer (rough): 8.0e+14 atoms/cm2
Saturated layers the supply could fill: 9.4
Time to fill one layer, absorbing faces: 37 min
Released after 100 h, absorbing faces: 97.7 %
Time for 90 % release: 59 h
Time for 90 % release, D three times smaller: 177 h
Inventory beyond one saturated layer: 89 %
Coupon length and width: 20 mm, 10 mm
Coupon average over all faces: 6.53e+15 atoms/cm2
Edge reduction of average: 13.0 %
Expansion coefficient (rough): 1.6e-05 1/K
Temperature rise: 1080 K
Supply per hot face area: 7.26e+15 atoms/cm2
Expansion reduction: 3.4 %
Molar mass of yttrium: 88.906 g/mol
Yttrium to match all sulfur 1:1: 2.77 ppm by weight
every check passed
```
